# Oxide surface free energy as a linear function of oxygen chemical potential, part 1

(Sections cited here and not found follow in the second part.)

## 1. The line and its slope

Take a model oxide MO$_2$ at 700 K and raise the pressure of the oxygen gas above it from $10^{-6}$ to 760 Torr. The surface free energy of one termination falls from 10.718 to 5.784 eV/nm$^2$. That of a second rises from 38.729 to 43.663 eV/nm$^2$. That of a third stays at 7.941 eV/nm$^2$. The fall and the rise are equal, 4.934 eV/nm$^2$ each, although the two surfaces differ greatly in energy and in vibrations. The change must therefore depend on something simpler than the energetics of the surface. It depends on a count of atoms.

**The surfaces.** The crystal has the cubic fluorite structure with lattice constant $a=0.5$ nm, cut normal to a cube axis. Planes of metal alternate with planes of oxygen. The surface cell has area $A=a^2/2=0.125$ nm$^2$ and contains one metal atom per metal plane and two oxygen atoms per full oxygen plane. The three terminations differ in their outer oxygen plane, which holds no oxygen (metal termination), one per cell (half-O) or two per cell (full-O). The parameters are round, hafnia-like numbers. They define a model and are not a first-principles calculation of hafnia.

**Definition of the surface free energy.** Consider a slab with two equivalent faces, each of area $A$, containing $N_M$ metal and $N_O$ oxygen atoms. Its Gibbs free energy is $G_{\rm slab}$. Let $\mu_M$ and $\mu_O$ be the chemical potentials of the two elements in the surroundings, which are in equilibrium with bulk oxide. Building the slab from these surroundings at fixed temperature $T$ and pressure $p$ removes a free energy $N_M\mu_M+N_O\mu_O$ from them and places $G_{\rm slab}$ in the slab. The difference is the reversible work. For whole MO$_2$ units inside bulk oxide it would vanish, so it belongs to the two faces, including any atoms they hold in excess or lack:

$$2A\gamma=G_{\rm slab}-N_M\mu_M-N_O\mu_O .\tag{1}$$

Here $\gamma$ is the work of creating surface, per area. It is not the surface stress, which is the work of stretching an existing surface.

**Equilibrium with the bulk.** The two chemical potentials are not independent. Let $g(T)$ be the Gibbs free energy of bulk oxide per MO$_2$ unit. Moving one metal and two oxygen atoms from the surroundings into the bulk changes the total free energy by $g-\mu_M-2\mu_O$. At equilibrium this change is zero, since otherwise the crystal would grow or shrink:

$$\mu_M+2\mu_O=g(T).\tag{2}$$

The bulk is assumed to keep its composition MO$_2$. If it took up many vacancies, $g$ and the reference ratio of oxygen to metal would themselves depend on $\mu_O$.

Solve (2) for $\mu_M=g-2\mu_O$ and insert it in (1):

$$2A\gamma=G_{\rm slab}-N_M\,(g-2\mu_O)-N_O\mu_O .$$

The terms in $\mu_O$ are $+2N_M\mu_O-N_O\mu_O$, so that

$$2A\gamma=G_{\rm slab}-N_M\,g-(N_O-2N_M)\,\mu_O .\tag{3}$$

Define the oxygen excess per surface cell, $X$, the excess per area, $\Gamma$, and the intercept per cell, $\phi$:

$$X=\frac{N_O-2N_M}{2},\qquad \Gamma=\frac{X}{A},\qquad \phi(T)=\frac{G_{\rm slab}-N_M\,g}{2}.\tag{4}$$

The factor 2 in each denominator shares the slab between its two faces. The numbers of atoms refer to a slab one surface cell wide. Division of (3) by $2A$ gives

$$\gamma(T,\mu_O)=\frac{\phi(T)}{A}-\Gamma\,\mu_O .\tag{5}$$

Now hold the temperature and the composition of the slab fixed. As long as the direct action of pressure on the solid is negligible, $G_{\rm slab}$ and $g$ do not change with $\mu_O$. Neither does $\phi$, and therefore

$$\left(\frac{\partial\gamma}{\partial\mu_O}\right)_T=-\Gamma .\tag{6}$$

The sign has a direct reading. Oxygen that costs more to remove from the gas is, by definition, oxygen of lower $\mu_O$. A surface with surplus oxygen must buy it from the gas, so it becomes cheaper as $\mu_O$ rises. A surface short of oxygen has returned oxygen to the gas, and becomes dearer.

**What counts as excess.** The excess in (4) is the oxygen beyond the two atoms that bulk oxide assigns to each metal atom. It is not the total oxygen in the slab. The total appears if (1) is differentiated with $\mu_M$ held fixed, which gives $-N_O/2A$. But (2) forbids $\mu_M$ to stay fixed, because it requires $d\mu_M/d\mu_O=-2$. The full derivative of (1) is

$$\frac{d\gamma}{d\mu_O}=-\frac{N_O}{2A}-\frac{N_M}{2A}\,(-2)=-\frac{N_O-2N_M}{2A},$$

in agreement with (6). The metal term removes the contribution of the slab's interior.

For ten metal planes the three slabs contain 18, 20 and 22 oxygen atoms. With $2N_M=20$, equation (4) gives $X=-1$, $0$ and $+1$. Dividing by 0.125 nm$^2$ gives $\Gamma=-8$, $0$ and $+8$ nm$^{-2}$, and the slopes are the negatives of these.

The slab thickness drops out once the faces no longer influence each other. Adding $k$ bulk units changes $G_{\rm slab}$ by $kg$, $N_M$ by $k$ and $N_O$ by $2k$. Then $G_{\rm slab}-N_Mg$ changes by $kg-kg=0$, and $N_O-2N_M$ by $2k-2k=0$. This was tested with slabs of 10 and 13 metal planes. For all three terminations, the free energy gained per added plane agreed within $10^{-4}$ eV with a separate calculation of the infinite crystal, which gave $g=-11.2038$ eV.

For an oxide M$_x$O$_y$, condition (2) becomes $x\mu_M+y\mu_O=g$, with $g$ taken per formula unit. Then $\mu_M=(g-y\mu_O)/x$, and (1) becomes

$$2A\gamma=G_{\rm slab}-\frac{N_M}{x}\,g-\left(N_O-\frac{y}{x}N_M\right)\mu_O .\tag{7}$$

The argument is unchanged, with $y/x$ in place of 2.

**From chemical potential to pressure.** An O$_2$ molecule in equilibrium with its atoms satisfies $\mu_{O_2}=2\mu_O$. At fixed temperature the chemical potential of a gas changes by its volume per molecule times $dp$. For an ideal gas that volume is $kT/p$, so

$$d\mu_O=\tfrac12\,d\mu_{O_2}=\frac{kT}{2}\,\frac{dp}{p},\qquad \mu_O(T,p)=\mu_O(T,p_0)+\frac{kT}{2}\ln\frac{p}{p_0}.\tag{8}$$

The value at one pressure follows from the molecular partition function. For $N$ molecules with single-molecule sum $q$, the free energy is $-kT\ln(q^N/N!)$. Its derivative with respect to $N$, using $\ln N!\simeq N\ln N-N$, is $-kT\ln(q/N)$. The translational part of $q$ is $V(2\pi mkT/h^2)^{3/2}$, with $m$ the molecular mass, and $V/N=kT/p$. Hence

$$\mu_O=\frac12\left\{\frac{\epsilon_v}{2}+kT\ln\!\left(1-e^{-\epsilon_v/kT}\right)-kT\ln\!\left[3\,q_{\rm rot}\left(\frac{2\pi mkT}{h^2}\right)^{3/2}\frac{kT}{p}\right]\right\}.\tag{9}$$

The zero of $\mu_O$ is half the static energy of the molecule, that is, its energy at the minimum of the bond potential. The vibration quantum is $\epsilon_v=0.2$ eV, and the factor 3 counts the spin states of the triplet ground state. The rotational sum $q_{\rm rot}$, for a bond length of 0.12 nm, runs over odd levels. The nuclei are identical and spinless, and the electronic ground state changes sign when they are exchanged, so the rotational state must change sign too.

At 700 K, $kT=0.06032$ eV, and (9) gives $\mu_O=-0.8788$ eV at 1 Torr. Equation (8) then gives

$$\mu_O(10^{-6}\ {\rm Torr})=-0.8788-0.03016\times13.816=-1.2955\ {\rm eV},$$

$$\mu_O(760\ {\rm Torr})=-0.8788+0.03016\times6.633=-0.6787\ {\rm eV}.$$

The rise over the whole range is 0.6168 eV. Multiplied by a slope of magnitude 8 nm$^{-2}$ it is 4.934 eV/nm$^2$, the common change in the opening figures. Per decade of pressure the change is $8\times0.03016\times2.303=0.556$ eV/nm$^2$.

**Pressure on the solid.** The term dropped before (6) can now be estimated. Since $(\partial G/\partial p)_T$ is the volume, a pressure change $dp$ changes $\phi$ by $v\,dp$. Here $v$ is half of the slab volume minus that of $N_M$ bulk units, an excess volume per surface cell. From (8), $dp/d\mu_O=2p/kT$, so

$$A\left(\frac{\partial\gamma}{\partial\mu_O}\right)_T=-X+\frac{2pv}{kT}.\tag{10}$$

With a rough excess thickness of 0.1 nm, the extra slope at 760 Torr is $2.1\times10^{-3}$ nm$^{-2}$, about 0.03% of 8 nm$^{-2}$. It grows in proportion to pressure. If an inert gas keeps the total pressure constant while the oxygen pressure varies, the term is absent.

**The intercepts.** The static energy of bulk oxide, $-11.0$ eV per unit relative to bulk metal and O$_2$, is assigned to the metal site, which has eight oxygen neighbours. A metal site with six neighbours has $-10.0$ eV and one with four has $-4.8$ eV. An outer oxygen, with two metal neighbours in place of four, costs 0.1 eV. The static parts of $\phi$ are then

- metal: $-4.8+11.0=6.2$ eV
- half-O: $(-10.0+11.0)+0.1=1.1$ eV
- full-O: $2\times0.1=0.2$ eV

The remainder is vibrational. Neighbouring atoms are joined by springs of 50 N/m, equal in all directions, and each mode of frequency $\omega$ contributes $\hbar\omega/2+kT\ln(1-e^{-\hbar\omega/kT})$. The full intercepts at 700 K are 6.1366, 0.9926 and 0.0443 eV, so the vibrational parts are $-0.063$, $-0.107$ and $-0.156$ eV. These values use a grid of $6\times6$ wave vectors along the surface. A finer grid lowers each intercept by about 0.0004 eV, $\gamma$ by about 0.003 eV/nm$^2$, and $g$ by 0.0001 eV. The sign for half-O has a simple reason. This slab can be made from bulk by removing springs without changing the number of atoms. Removing springs cannot raise any mode frequency, and the free energy of a mode increases with its frequency.

At 1 Torr, equation (5) gives for full-O

$$\gamma=\frac{0.0443-(+1)(-0.8788)}{0.125}=7.385\ {\rm eV/nm^2}=1.183\ {\rm J/m^2}.$$

**Crossings.** Two lines with different excesses meet where $\phi_1-X_1\mu_O=\phi_2-X_2\mu_O$. Collecting the terms in $\mu_O$ gives

$$\mu_\times=\frac{\phi_1-\phi_2}{X_1-X_2},\qquad A(\gamma_1-\gamma_2)=-(X_1-X_2)(\mu_O-\mu_\times).\tag{11}$$

Above the crossing, the termination richer in oxygen has the lower $\gamma$. For full-O and half-O, $\mu_\times=0.0443-0.9926=-0.948$ eV. By (8), the pressure there is $\exp[2(-0.9484+0.8788)/0.06032]\simeq0.10$ Torr.

For metal and half-O, $\mu_\times=-(6.1366-0.9926)=-5.144$ eV. The formal pressure is about $10^{-61}$ Torr, so no oxygen gas can set this value, and it would have to be fixed by contact with another phase. It still lies above the limit at which the oxide decomposes. Bulk metal forms when $\mu_M=g-2\mu_O$ exceeds the free energy of the metal. With static energies alone this happens below $\mu_O=-11.0/2=-5.5$ eV.

**Complementary faces.** Cut the crystal between a metal plane and the oxygen plane next to it. One new face is metal-terminated and the other is full-O. The pieces together have bulk composition, so $X_1+X_2=0$, and by (5) the sum of the two surface free energies does not depend on $\mu_O$. The lines give $6.1366+0.0443=6.1809$ eV per cell. A separate calculation of a slab with one face of each kind, ten metal and twenty oxygen atoms, also gave 6.1809 eV. No oxygen chemical potential enters that slab's energy. It confirms that the two slopes cancel, and it shows why such a slab yields only the sum of its two surface energies. This simple sum relies on the model having no electric charges. In an ionic oxide such as hafnia, a slab with these two faces is polar: an electric field can run through it, and its energy may then depend on its thickness.

## 2. When the surface can change its composition

From the first half we keep these symbols and results. The surface cell has area $A=0.125$ nm$^2$ and oxygen excess $X=A\Gamma$ relative to bulk MO$_2$. A face of fixed composition has $A\gamma=\phi(T)-X\mu_O$. The metal, half-O and full-O terminations have $X=-1,0,+1$ and, at 700 K, $\phi=6.1366,\ 0.9926,\ 0.0443$ eV. The thermal energy is $kT=0.06032$ eV, and $\mu_O$ rises by $(kT/2)\ln(p/p_0)$ with oxygen pressure. The half-O and full-O lines cross at $\mu_\times=-0.948$ eV, or 0.10 Torr.

**Free exchange with the gas.** A surface held long enough at 700 K may gain or lose oxygen, and then no single composition is given in advance. Consider one face of $N$ cells. Let $s$ label an arrangement of its outer oxygen, with total excess $X_s$ and intercept $\Phi_s$ for the whole face. By (5) its excess grand potential is $\Phi_s-X_s\mu_O$. In contact with the reservoir each arrangement has a probability proportional to the Boltzmann factor of this quantity, and the free energy of the face follows from the sum:

$$\Xi=\sum_s e^{-(\Phi_s-X_s\mu_O)/kT},\qquad NA\gamma=-kT\ln\Xi .\tag{12}$$

Differentiate at fixed $T$. Each term of $\Xi$ brings down a factor $X_s/kT$, so

$$NA\left(\frac{\partial\gamma}{\partial\mu_O}\right)_T=-\frac{kT}{\Xi}\sum_s\frac{X_s}{kT}\,e^{-(\Phi_s-X_s\mu_O)/kT}=-\langle X\rangle .\tag{13}$$

The local slope is still minus the oxygen excess per area, but the excess is now a thermal mean that depends on $\mu_O$. To find how it changes, write $\langle X\rangle=\Xi^{-1}\sum_sX_se^{-(\Phi_s-X_s\mu_O)/kT}$. The derivative of the sum gives $\langle X^2\rangle/kT$. The derivative of $\Xi^{-1}$ gives $-\langle X\rangle^2/kT$. Therefore

$$NA\left(\frac{\partial^2\gamma}{\partial\mu_O^2}\right)_T=-\frac{\langle X^2\rangle-\langle X\rangle^2}{kT}\le0 .\tag{14}$$

The curve is concave. It is straight where the composition does not fluctuate, and it bends where it does.

Equation (12) also shows what must be fixed for a straight line. Keep only the arrangements with one total excess, $X_s=NX$. The factor $e^{NX\mu_O/kT}$ is then common to all terms, and

$$A\gamma=-\frac{kT}{N}\ln\!\!\sum_{s:\,X_s=NX}\!\!e^{-\Phi_s/kT}\;-\;X\mu_O .\tag{15}$$

The slope is again $-X$, however many arrangements contribute. Disorder at fixed composition changes the intercept and leaves the slope alone. Fixed composition is thus the essential condition, and a single fixed structure is a special case of it. Moreover, each term of (12) is positive, so $\Xi$ is at least as large as any one of them. The free-exchange $\gamma$ therefore cannot lie above the line of any single arrangement.

At fixed temperature, the slope of $\gamma$ against $\mu_O$ is minus the oxygen excess per area, which is constant at fixed composition and a thermal mean under free exchange with the gas. It remains to evaluate the sum (12) for the model, and to consider heating at constant pressure, errors in the oxygen reference, water, and the comparison with real hafnia.
